# Compton profiles of hydrogenic shells and the impulse approximation: test program

```python
# Hartree atomic units, H = p^2/2 - Z/r, p0 = Z/n, P = p^2 + p0^2.
# Under test: S(k,w) = sum_f |<f|exp(ikz)|1s>|^2 delta(w-Ef+E), q = w/k - k/2,
# k S -> J(q) = int rho(p) delta(q-pz) d3p for large k; the mean over the n^2
# orbitals of shell n has rho = 8 p0^5/(pi^2 P^4), J = 8/(3 pi p0 (1+q^2/p0^2)^3).
# F_nl(p): radial momentum function; xi: stereographic image of p on S^3.
import itertools
import numpy as np, sympy as sp, mpmath as mp
from math import pi, factorial, sqrt, log, exp
from scipy.special import spherical_jn, eval_genlaguerre, eval_legendre, eval_chebyu
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.linalg import eigh
from scipy.constants import physical_constants
from pyscf import gto
EV = physical_constants['Hartree energy in eV'][0]
Z = 2.0
def J(q, p0): return 8/(3*pi*p0*(1 + (q/p0)**2)**3)
def panels(edges, m):
    x, w = np.polynomial.legendre.leggauss(m)
    a, b = np.array(edges[:-1])[:, None], np.array(edges[1:])[:, None]
    return (0.5*(a+b) + 0.5*(b-a)*x).ravel(), (0.5*(b-a)*w).ravel()
def fmt(v): return " ".join("%.6f" % x for x in v)

# moments of A = pz + (H-E)/k in 1s by symbolic application of H - E - k^2/2
r, k, Zs = sp.symbols('r k Z', positive=True); mu = sp.symbols('mu', real=True)
chi = sp.exp(sp.I*k*r*mu - Zs*r)
def op(f):
    lap = sp.diff(f, r, 2) + 2*sp.diff(f, r)/r + sp.diff((1-mu**2)*sp.diff(f, mu), mu)/r**2
    return -lap/2 - Zs*f/r + (Zs**2 - k**2)*f/2
G1 = sp.expand(sp.simplify(op(chi)/chi)); G2 = sp.expand(sp.simplify(op(G1*chi)/chi))
def mean(e):
    a = sp.integrate(sp.expand(e*r**2), (mu, -1, 1))
    return sp.simplify(sp.integrate(sp.expand(2*Zs**3*a*sp.exp(-2*Zs*r)), (r, 0, sp.oo)))
m1, m2, m3 = mean(G1)/k, mean(sp.conjugate(G1)*G1)/k**2, mean(sp.conjugate(G1)*G2)/k**3
assert sp.simplify(m1) == 0 and sp.simplify(m2 - Zs**2/3) == 0
assert sp.simplify(m3 - 2*Zs**4/(3*k)) == 0
# Hardy bound <1/|r-a|^2> <= 4 <p^2> = 4 Z^2
for a in (0.01, 0.3, 2.0):
    f = lambda x: 4*Z**3*x*exp(-2*Z*x)*log(abs((x+a)/(x-a)))/(2*a)
    assert quad(f, 0, a)[0] + quad(f, a, 30, limit=200)[0] < 4*Z**2
# norm, second moment, Fourier transform of J against the shifted overlap (Z=1)
assert abs(2*quad(J, 0, np.inf, args=(Z,))[0] - 1) < 1e-9
assert abs(2*quad(lambda q: q*q*J(q, Z), 0, np.inf)[0] - Z*Z/3) < 1e-8
for s in (0.5, 2.0, 5.0):
    ov = 2*(s/2)**3*quad(lambda lam: (2*lam*lam - 2/3)*exp(-s*lam), 1, np.inf)[0]
    assert abs(2*quad(J, 0, np.inf, args=(1.0,), weight='cos', wvar=s)[0] - ov) < 1e-7

# geometry and harmonics of S^3
def xi(p, p0): return np.append(2*p0*p, p0**2 - p@p)/(p@p + p0**2)
rng = np.random.default_rng(1)
for _ in range(5):
    a, b, p0 = rng.normal(size=3), rng.normal(size=3), 0.7
    d = xi(a, p0) - xi(b, p0)
    assert abs(d@d - 4*p0**2*((a-b)@(a-b))/((a@a+p0**2)*(b@b+p0**2))) < 1e-12
    T = np.array([(xi(a+1e-5*e, p0) - xi(a-1e-5*e, p0))/2e-5 for e in np.eye(3)])
    assert abs(sqrt(np.linalg.det(T@T.T))/(2*p0/(a@a+p0**2))**3 - 1) < 1e-7
    c = rng.uniform(-1, 1)
    assert abs(sum(0.5**j*eval_chebyu(j, c) for j in range(60)) - 1/(1.25 - c)) < 1e-12
X = sp.symbols('x1:5', real=True); rho4 = sp.symbols('rho4', positive=True)
def monos(j): return [e for e in itertools.product(range(j+1), repeat=4) if sum(e) == j]
for j in range(6):
    n = j + 1
    lam = 4*pi*quad(lambda x: np.sin(x)**2*eval_chebyu(j, np.cos(x))/(4*np.sin(x/2)**2), 0, pi)[0]
    assert abs(lam/eval_chebyu(j, 1.0) - 2*pi**2/n) < 1e-9
    zon = sp.expand(rho4**j*sp.chebyshevu(j, X[3]/rho4)).subs(rho4, sp.sqrt(sum(x*x for x in X)))
    assert sp.expand(sum(sp.diff(zon, x, 2) for x in X)) == 0
    hi = monos(j); rank = 0
    if j >= 2:
        lo = {e: i for i, e in enumerate(monos(j-2))}; M = np.zeros((len(lo), len(hi)))
        for col, e in enumerate(hi):
            for ax in range(4):
                if e[ax] >= 2:
                    M[lo[e[:ax] + (e[ax]-2,) + e[ax+1:]], col] += e[ax]*(e[ax]-1)
        rank = np.linalg.matrix_rank(M)
    assert len(hi) - rank == n*n

# momentum functions by numerical Hankel transform of position-space R_nl
y, wy = panels(np.linspace(0, 50, 201), 16)
ue = [0, 0.5, 1, 2, 4, 8, 16, 32]; u, wu = panels(ue, 20)
def F(n, l, p):
    p0 = Z/n; rr, w = y/p0, wy/p0
    R = sqrt((2*p0)**3*factorial(n-l-1)/(2*n*factorial(n+l)))*np.exp(-y)*(2*y)**l \
        * eval_genlaguerre(n-l-1, 2*l+1, 2*y)
    assert abs(np.sum(w*R*R*rr*rr) - 1) < 1e-11
    return sqrt(2/pi)*spherical_jn(l, np.outer(p, rr))@(w*R*rr*rr)
print("He+ shells, Z = %.0f, atomic units; J per electron at q/p0 = 0, 0.5, 1, 2" % Z)
print("J_1(0) for Z=1 = %.6f a.u." % J(0, 1.0))
uq = np.array(ue[:4]); sub = {}
for n in range(1, 5):
    p0 = Z/n; p, w = u*p0, wu*p0; dens = 0; Jn = 0; two = 0
    pa, pb, cg = 0.6*p0, 1.7*p0, 0.3
    for l in range(n):
        Fl = F(n, l, p)
        sub[n, l] = np.array([0.5*np.sum((w*p*Fl**2)[20*i:]) for i in range(4)])
        dens = dens + (2*l+1)*Fl**2/(4*pi); Jn = Jn + (2*l+1)*sub[n, l]/n**2
        fa, fb = F(n, l, np.array([pa, pb]))
        two += (2*l+1)/(4*pi)*fa*fb*eval_legendre(l, cg)
        if l == 0:  # integral equation at p = 0; p cut at 32 p0 costs about 1e-5 n
            assert abs(4*Z/pi*np.sum(w*Fl)/(p0**2*F(n, 0, np.zeros(1))[0]) - 1) < 2e-4
    ex = 8*n*n*p0**5/(pi**2*(p*p+p0*p0)**4)
    assert np.max(abs(dens/ex - 1)[u < 8]) < 1e-7
    cx = xi(np.array([0, 0, pa]), p0)@xi(pb*np.array([sqrt(1-cg*cg), 0, cg]), p0)
    k2 = 8*n*p0**5*eval_chebyu(n-1, cx)/(pi**2*(pa*pa+p0*p0)**2*(pb*pb+p0*p0)**2)
    assert abs(two - k2) < 1e-9*ex[0]
    assert np.max(abs(Jn - J(uq*p0, p0))) < 1e-7
    fw = 2*p0*sqrt(2**(1/3) - 1)
    assert abs(2*brentq(lambda q: J(q, p0) - J(0, p0)/2, 0, 5, xtol=1e-13) - fw) < 1e-10
    print("n=%d p0 = %.6f, FWHM = %.6f, <q^2> = %.6f, filled 2n^2 J(0) = %.6f a.u."
          % (n, p0, fw, p0*p0/3, 2*n*n*J(0, p0)))
    print("n=%d J formula (a.u.): %s" % (n, fmt(J(uq*p0, p0))))
    print("n=%d J Hankel  (a.u.): %s" % (n, fmt(Jn)))
p0 = Z/2; t = 1 + uq**2
assert np.max(abs(sub[2, 0] - 32/(pi*p0)*(4/(5*t**5) - 1/t**4 + 1/(3*t**3)))) < 1e-7
assert np.max(abs(sub[2, 1] - 128/(3*pi*p0)*(1/(4*t**4) - 1/(5*t**5)))) < 1e-7
for l in (0, 1):
    assert np.max(abs(sub[2, l]/sub[2, l][0] - 1/t**3)) > 0.05
    print("2%s alone J (a.u.): %s" % ("sp"[l], fmt(sub[2, l])))

# exact k S for 1s from energy-normalised Coulomb partial waves (Numerov);
# the integration error, about 1e-7 at k=40, reaches the last digit printed for
# the error at q=0 and for its ratio
def exact_kS(kk, qs):
    h = 0.06/kk; N = int(40/Z/h); L = int(11*kk/Z); ls = np.arange(L+1)[:, None]
    e2 = np.append(kk*kk + 2*kk*qs - Z*Z, kk*kk); zc = np.append(Z + 0*qs, 0.0)
    ll = ls*(ls+1.0); u1 = u2 = w1 = w2 = np.zeros((L+1, len(e2)))
    acc = np.zeros((L+1, len(qs))); ic = int(10/Z/h)
    for i in range(1, N+1):
        x = i*h; w = 1 + h*h/12*(e2 + 2*zc/x - ll/x**2)
        l0 = (i-1)//2; m = min(l0, L+1); un = np.zeros_like(u1)
        un[:m] = ((12 - 10*w1[:m])*u1[:m] - w2[:m]*u2[:m])/w[:m]
        if l0 <= L:  # seed with the regular power series
            ta, tb = np.zeros(len(e2)), np.ones(len(e2)); s = tb.copy()
            for j in range(1, 60):
                ta, tb = tb, (-2*zc*x*tb - e2*x*x*ta)/(j*(j+2*l0+1)); s = s + tb
            un[l0] = 1e-100*(i/(2*l0+1))**(l0+1)*s
        acc += h*2*Z**1.5*exp(-Z*x)*un[:, :-1]*un[:, -1:]
        if i == ic: uc = un.copy()
        if i < N: u2, u1, w2, w1 = u1, un, w1, w
    x = (N-1)*h; Q = e2 + 2*zc/x - ll/x**2; dQ = -2*zc/x**2 + 2*ll/x**3
    du = ((2*w-1)*un - (2*w2-1)*u2)/(2*h)
    A2 = u1**2*np.sqrt(Q) + (du + dQ/(4*Q)*u1)**2/np.sqrt(Q)
    sc = np.sqrt(np.append(2/pi + 0*qs, 1/kk)/A2); uc = uc*sc; xc = ic*h
    for l in (0, 7, 30):
        kap = sqrt(e2[0]); amp = sqrt(2/(pi*kap))
        assert abs(uc[l, 0] - amp*float(mp.coulombf(l, -Z/kap, kap*xc))) < 1e-4*amp
        assert abs(uc[l, -1] - xc*spherical_jn(l, kk*xc)) < 1e-4/kk
    Ml = acc*sc[:, :-1]*sc[:, -1:]
    return kk*np.sum((2*ls+1)*Ml**2, axis=0)
qs = np.array([-2.0, -1.0, 0.0, 1.0, 2.0]); odd, cen, err = [], [], []
print("He+ 1s at q = -2, -1, 0, 1, 2 a.u.")
print("impulse J (a.u.): " + fmt(J(qs, Z)))
for kk in (10.0, 20.0, 40.0):
    v = exact_kS(kk, qs)
    odd.append((v[3]-v[1])/2); cen.append(v[2]-J(0, Z)); err.append(np.max(abs(v - J(qs, Z))))
    print("k=%.0f exact kS (a.u.): %s" % (kk, fmt(v)))
    print("k=%.0f odd part at q=1: %.3e, error at q=0: %.3e, <A^3> = %.4f a.u."
          % (kk, odd[-1], cen[-1], float(m3.subs({Zs: Z, k: kk}))))
assert err[0] > err[1] > err[2] and err[2] < 0.005
assert abs(odd[1]/odd[2] - 2) < 0.1 and abs(cen[1]/cen[2] - 4) < 0.4
print("ratios k=20 to k=40: odd part %.3f, error at q=0 %.3f" % (odd[1]/odd[2], cen[1]/cen[2]))
kk = 20.0
print("k = %.0f a.u.: impulse peak k^2/2 = %.2f Eh = %.1f eV" % (kk, kk*kk/2, kk*kk/2*EV))
for n in (1, 2):
    dw = kk*2*Z/n*sqrt(2**(1/3) - 1)
    print("k = %.0f a.u., n=%d: impulse energy FWHM = %.4f Eh = %.1f eV" % (kk, n, dw, dw*EV))

# neutral He, restricted Hartree-Fock in even-tempered s Gaussians
def helium(al):
    mol = gto.M(atom='He 0 0 0', basis={'He': [[0, [a, 1.0]] for a in al]}, verbose=0)
    S, T = mol.intor('int1e_ovlp'), mol.intor('int1e_kin')
    hc = T + mol.intor('int1e_nuc'); eri = mol.intor('int2e'); c = eigh(hc, S)[1][:, 0]
    for _ in range(60):
        Jm = np.einsum('ijkl,k,l->ij', eri, c, c); c = eigh(hc + Jm, S)[1][:, 0]
    E = 2*c@hc@c + c@np.einsum('ijkl,k,l->ij', eri, c, c)@c
    g = c*(2*al/pi)**0.75*(2*al)**-1.5; be = 0.25/al[:, None] + 0.25/al[None, :]
    return E, 2*c@T@c, lambda q: 2*pi*np.sum(np.outer(g, g)/be*np.exp(-be*q*q))
E, T, JH = helium(0.04*2.0**np.arange(20))
JH2 = helium(0.03*2.2**np.arange(18))[2]
qq, wq = panels([0, 1, 2, 4, 8, 16, 64, 256, 2048], 30); Jv = np.array([JH(q) for q in qq])
assert abs(2*wq@Jv - 2) < 1e-7 and abs(2*wq@(qq*qq*Jv) - 2*T/3) < 1e-6
assert abs(E/T + 1) < 1e-4 and abs(JH(0) - JH2(0)) < 5e-4
pJ = 16/(3*pi*JH(0)); q4 = np.array([0.0, 0.5, 1.0, 2.0])
assert abs(2*J(2.0, pJ)/JH(2.0) - 1) > 0.03
print("He RHF, 20 s exponents 0.04*2^i: E = %.6f Eh, T = %.6f Eh" % (E, T))
print("He two-electron J at q = 0, 0.5, 1, 2 a.u.")
print("RHF (a.u.): " + " ".join("%.4f" % JH(q) for q in q4))
for name, pp in (("bare Z", Z), ("matched to T", sqrt(T)), ("matched to J(0)", pJ)):
    print("p0 = %.4f %s (a.u.): %s" % (pp, name, " ".join("%.4f" % x for x in 2*J(q4, pp))))
print("J(0)-matched shape over RHF at q=2: %.4f" % (2*J(2.0, pJ)/JH(2.0)))
print("no test failed")
```

Running it gives:

```
He+ shells, Z = 2, atomic units; J per electron at q/p0 = 0, 0.5, 1, 2
J_1(0) for Z=1 = 0.848826 a.u.
n=1 p0 = 2.000000, FWHM = 2.039298, <q^2> = 1.333333, filled 2n^2 J(0) = 0.848826 a.u.
n=1 J formula (a.u.): 0.424413 0.217300 0.053052 0.003395
n=1 J Hankel  (a.u.): 0.424413 0.217300 0.053052 0.003395
n=2 p0 = 1.000000, FWHM = 1.019649, <q^2> = 0.333333, filled 2n^2 J(0) = 6.790611 a.u.
n=2 J formula (a.u.): 0.848826 0.434599 0.106103 0.006791
n=2 J Hankel  (a.u.): 0.848826 0.434599 0.106103 0.006791
n=3 p0 = 0.666667, FWHM = 0.679766, <q^2> = 0.148148, filled 2n^2 J(0) = 22.918312 a.u.
n=3 J formula (a.u.): 1.273240 0.651899 0.159155 0.010186
n=3 J Hankel  (a.u.): 1.273240 0.651899 0.159155 0.010186
n=4 p0 = 0.500000, FWHM = 0.509825, <q^2> = 0.083333, filled 2n^2 J(0) = 54.324887 a.u.
n=4 J formula (a.u.): 1.697653 0.869198 0.212207 0.013581
n=4 J Hankel  (a.u.): 1.697653 0.869198 0.212207 0.013581
2s alone J (a.u.): 1.358122 0.236422 0.042441 0.013473
2p alone J (a.u.): 0.679061 0.500658 0.127324 0.004563
He+ 1s at q = -2, -1, 0, 1, 2 a.u.
impulse J (a.u.): 0.053052 0.217300 0.424413 0.217300 0.053052
k=10 exact kS (a.u.): 0.054747 0.225441 0.421946 0.210039 0.052782
k=10 odd part at q=1: -7.701e-03, error at q=0: -2.467e-03, <A^3> = 1.0667 a.u.
k=20 exact kS (a.u.): 0.053619 0.221267 0.423798 0.213561 0.052814
k=20 odd part at q=1: -3.853e-03, error at q=0: -6.155e-04, <A^3> = 0.5333 a.u.
k=40 exact kS (a.u.): 0.053283 0.219255 0.424259 0.215402 0.052901
k=40 odd part at q=1: -1.926e-03, error at q=0: -1.537e-04, <A^3> = 0.2667 a.u.
ratios k=20 to k=40: odd part 2.000, error at q=0 4.004
k = 20 a.u.: impulse peak k^2/2 = 200.00 Eh = 5442.3 eV
k = 20 a.u., n=1: impulse energy FWHM = 40.7860 Eh = 1109.8 eV
k = 20 a.u., n=2: impulse energy FWHM = 20.3930 Eh = 554.9 eV
He RHF, 20 s exponents 0.04*2^i: E = -2.861680 Eh, T = 2.861679 Eh
He two-electron J at q = 0, 0.5, 1, 2 a.u.
RHF (a.u.): 1.0705 0.7911 0.3820 0.0680
p0 = 2.0000 bare Z (a.u.): 0.8488 0.7077 0.4346 0.1061
p0 = 1.6916 matched to T (a.u.): 1.0035 0.7806 0.4084 0.0728
p0 = 1.5859 matched to J(0) (a.u.): 1.0705 0.8056 0.3921 0.0616
J(0)-matched shape over RHF at q=2: 0.9059
no test failed
```
